# Maximum-Overlap Occupations and Aufbau Collapse for a Silicon Defect Excitation

Two self-consistent calculations on the same defect model start from the same density, 3.781 eV above the ground state. One iteration later, the first is at 3.679 eV and the second at 0.284 eV. The first settles at 3.622 eV; the second returns to the ground state. They differ in one setting: the rule that decides which orbitals are occupied. With Hartree–Fock in place of the PBE functional, and with the Fock matrices extrapolated as in both runs above, the difference disappears: both rules lead to the same excited state at 3.979 eV.

The model is the molecule Si(OH)₂, which represents a twofold-coordinated silicon atom in oxygen-deficient SiO₂. Its highest occupied orbital, $n$, is a lone pair on silicon. Its lowest empty orbital, $p$, points out of the molecular plane. The excitation moves one spin-up electron from $n$ to $p$ with the nuclei fixed. The basis is def2-SVP unless stated otherwise.

## What self-consistency leaves undecided

Equations are in Hartree atomic units, with real orbitals; energies are quoted in eV. Each spin has its own orbitals. For one spin, $D=\sum_i c_ic_i^T$ is the density matrix, with the sum over occupied orbitals, $S$ is the overlap matrix of the basis, and $F=\partial E/\partial D$ is the Fock or Kohn–Sham matrix.

Mix a little of an empty orbital $a$ into an occupied orbital $i$, so that $c_i\to c_i+\eta c_a$. To first order,

$$\delta D=\eta(c_ac_i^T+c_ic_a^T),\qquad
\delta E=\mathrm{Tr}(F\,\delta D)=2\eta\,c_a^TFc_i .$$

The energy is stationary when $c_a^TFc_i=0$ for every occupied–empty pair. In an orthonormal basis $D$ is a projector, and

$$FD-DF=(1-D)FD-DF(1-D),$$

because the terms $DFD$ cancel. The right side contains just the occupied–empty blocks, so it vanishes at a stationary point. In a general basis the condition reads

$$FDS-SDF=0 .$$

This condition does not say which eigenvectors of $F$ are occupied. The ground determinant and an excited determinant can both satisfy it. An occupation rule must choose between them after every diagonalization.

Ordinary energy ordering, or aufbau, fills the lowest levels. Define the signed splitting in the spin-up channel,

$$d=\varepsilon_p-\varepsilon_n .$$

At the excited solution $p$ is full and $n$ is empty. If $d>0$ there, aufbau finds an empty level below a full one and changes the occupations. The excited solution is then not a fixed point of the aufbau iteration. If $d<0$, this pair is correctly ordered. For a fixed point, all other occupied–empty pairs must be ordered too, and a fixed point need not attract the iteration from every start.

With PBE, $d=3.435$ eV at the excited solution. With Hartree–Fock it is $-3.626$ eV, although the excited state still lies 3.979 eV above the ground state. The order of the levels is therefore not the order of the total energies.

## Why Hartree–Fock can keep the electron up

First freeze the ground-state orbitals. Let $h_i$ be the one-electron energy of spin orbital $i$. Its Hartree–Fock level is

$$\varepsilon_i=h_i+\sum_{j\,\mathrm{occ}}(J_{ij}-K_{ij}),$$

where $J_{ij}$ is the Coulomb integral and $K_{ij}$ the exchange integral, the latter present for equal spins alone. An occupied orbital does not repel itself, since $J_{ii}=K_{ii}$.

Removing the spin-up electron from $n$ changes the energy by $-\varepsilon_n$. An electron added to $p$ now misses the repulsion of the removed electron, so it costs $\varepsilon_p-(J-K)$, with $J=J_{np}$ and $K=K_{np}$. Hence

$$\Delta E_{\mathrm{frozen}}=d_0-(J-K),$$

where $d_0$ is the ground-state splitting.

The levels respond differently. Orbital $p$ loses the interaction with $n$ and gains no self-repulsion:

$$\varepsilon_p'=\varepsilon_p-(J-K).$$

Orbital $n$, now empty, feels the electron in $p$, while the term lost with its own electron was zero:

$$\varepsilon_n'=\varepsilon_n+(J-K).$$

Subtracting gives

$$d'_{\mathrm{frozen}}=d_0-2(J-K).$$

The interaction enters the total energy once and the splitting twice. These primed levels are diagonal elements of the new Fock matrix; mixing with other orbitals comes later. At this level, aufbau keeps the promotion if

$$J-K>\frac{d_0}{2}.$$

For the molecule $d_0=11.768$ eV, $J=8.639$ eV and $K=1.408$ eV. Therefore $J-K=7.231$ eV, which exceeds $d_0/2=5.884$ eV, and

$$\Delta E_{\mathrm{frozen}}=11.768-7.231=4.537\ \mathrm{eV},$$
$$d'_{\mathrm{frozen}}=11.768-14.462=-2.694\ \mathrm{eV}.$$

Both values agree with direct evaluation of the promoted determinant and its Fock matrix. Orbital relaxation lowers the excitation to 3.979 eV and makes the splitting more negative. Aufbau, started from the promoted density and with the Fock matrices extrapolated, does converge to this excited state. Correct ordering does not make the solution stable, however. Without extrapolation, a small change of the starting orbitals that breaks the mirror symmetry sends the iteration back to the ground state, and even rounding error can grow enough to do so if the plain iteration is left running for a few dozen steps.

If $J-K$ is small, as for two orbitals far apart, $d'_{\mathrm{frozen}}$ stays close to $d_0$. Such a charge-transfer promotion is then vulnerable to aufbau even in Hartree–Fock, provided $d_0$ is not small as well.

## Why the functional changes the outcome

A relation that includes relaxation follows from moving a fraction $\lambda$ of an electron. Let the occupation of $n$ be $1-\lambda$ and that of $p$ be $\lambda$, and make the orbitals self-consistent at each $\lambda$. With $D=\sum_i f_ic_ic_i^T$ for spin up,

$$\frac{dE}{d\lambda}=\sum_i\frac{df_i}{d\lambda}\,c_i^TFc_i
+2\sum_i f_i\,\frac{dc_i^T}{d\lambda}Fc_i .$$

Since $Fc_i=\varepsilon_iSc_i$, the second sum equals $\sum_i f_i\varepsilon_i\,d(c_i^TSc_i)/d\lambda$. It vanishes because the orbitals stay normalized. Spin-down orbitals contribute nothing for the same reason. What remains is

$$\frac{dE}{d\lambda}=\varepsilon_p-\varepsilon_n=d(\lambda),\qquad
\Delta E=\int_0^1d(\lambda)\,d\lambda .$$

This requires one smooth branch of solutions from $\lambda=0$ to $\lambda=1$. For PBE, integrating the splittings at three fractional occupations gives 3.622 eV, the same as the difference of the two total energies.

If $d(\lambda)$ is nearly a straight line, its integral is the mean of its end values:

$$\Delta E\approx\frac{d(0)+d(1)}2,\qquad d(1)\approx2\Delta E-d(0).$$

Aufbau then threatens the excited solution when $\Delta E>d(0)/2$. The three methods, at the same geometry and in the same basis, give in eV:

| Method | $d(0)$ | $\Delta E$ | $2\Delta E-d(0)$ | $d(1)$ |
|---|---:|---:|---:|---:|
| PBE | 3.791 | 3.622 | 3.453 | 3.435 |
| PBE0 | 5.811 | 3.747 | 1.683 | 1.691 |
| Hartree–Fock | 11.768 | 3.979 | −3.811 | −3.626 |

The excitation energy changes by 0.36 eV down the table, whereas $d(0)$ changes by almost 8 eV. The fate of the aufbau run follows the levels. With the Fock matrices extrapolated, it ends in the ground state for PBE and PBE0, and in the excited state for Hartree–Fock.

The slope of $d$ shows where exact exchange enters. With frozen orbitals, the transfer changes the density matrix by $\lambda(c_pc_p^T-c_nc_n^T)$. The second derivative of the Coulomb energy is

$$C=J_{pp}+J_{nn}-2J_{np}\ge0,$$

the electrostatic self-interaction of the density difference. Exact exchange contributes $-X$, with

$$X=J_{pp}+J_{nn}-2K_{np}.$$

Here $K_{pp}=J_{pp}$ and $K_{nn}=J_{nn}$ have been used. In Hartree–Fock the sum is $C-X=-2(J_{np}-K_{np})$, as found above. A hybrid with exact-exchange fraction $a$ contains $-aX$, plus the curvature of its semilocal part.

The computed change $d(1)-d(0)$ is $-0.356$ eV for PBE, $-4.120$ eV for PBE0 and $-15.394$ eV for Hartree–Fock. These changes include orbital relaxation. For frozen orbitals in PBE, the unrelaxed promotion energy of 3.781 eV and a nearly straight $d(\lambda)$ suggest a change of only a few hundredths of an eV, so the Coulomb and semilocal contributions nearly cancel. PBE0 has $a=1/4$, and a straight line from PBE to Hartree–Fock would give $-4.116$ eV there. A straight line through the PBE and PBE0 values of $d(1)$ reaches zero near $a=0.49$. This is an interpolated estimate for this molecule, not a computed threshold.

## What the overlap rule selects

Maximum-overlap occupations ask which new orbitals most resemble a reference set. For each spin, let $r_i$ be the $N$ reference orbitals, here those of the promoted determinant. Give each new orbital $c_j$ the weight

$$w_j=\sum_{i=1}^{N}(r_i^TSc_j)^2 .$$

This is the squared length of the projection of $c_j$ on the reference space, so $0\le w_j\le1$. The rule fills the $N$ orbitals with the largest weights, whatever their energies.

The choice has a geometric meaning. In an orthonormal basis, let $P$ and $R$ be the projectors on the new and reference occupied spaces. Since $P^2=P$, $R^2=R$ and both have trace $N$,

$$\|P-R\|^2=\mathrm{Tr}(P)+\mathrm{Tr}(R)-2\,\mathrm{Tr}(PR)
=2N-2\sum_{j\,\mathrm{occ}}w_j .$$

Filling the largest weights therefore gives the density matrix closest to the reference among those that can be built from whole new orbitals. The orbitals themselves remain free to relax. In the PBE run this relaxation lowers the excitation from 3.781 to 3.622 eV.

The reference can stay fixed or be replaced by the latest occupied set. A two-orbital case shows the difference. Let the new orbitals be rotated by an angle $\theta$ from the reference pair, with one electron. The two weights are $\cos^2\theta$ and $\sin^2\theta$, so the choice changes at 45°. A fixed reference limits the total rotation to 45°. An updated reference limits each step instead, and several small steps can carry the electron into the orbital it was meant to avoid. The price of a fixed reference is that it can reject a legitimate large relaxation. For the planar molecule both versions give 3.622 eV.

The planar molecule also allows a check without overlaps. Reflection in its plane leaves $n$ unchanged and reverses the sign of $p$. Filling fixed numbers of mirror-even and mirror-odd orbitals again gives 3.622 eV. That device fails when the symmetry is lost. With one OH group twisted by 40°, maximum overlap still finds an excited solution, at 3.455 eV. The overlap between its determinant and the ground determinant has magnitude 0.002. It is no longer zero by symmetry, but it remains small.

## Using the setting

A calculation can proceed as follows.

1. Converge the ground state. Identify $n$ and $p$ by their shape, not by their position in the list alone.
2. Promote the electron, store the promoted orbitals as reference, and evaluate the energy once before relaxation.
3. Build $F$, extrapolate it if desired, diagonalize, and fill the largest weights separately for each spin.
4. Repeat until both the commutator $FDS-SDF$ and the change in density are small.
5. Inspect the final hole and particle, the splitting $d$, and the overlap with the ground determinant.

Step 2 gives an early warning. For PBE the unrelaxed energy is 3.781 eV, well above $d(0)/2=1.896$ eV, so energy ordering should be distrusted. For Hartree–Fock it is 4.537 eV, below $d(0)/2=5.884$ eV; this points to a correct level order, not to a stable iteration. The comparison relies on a nearly linear $d(\lambda)$ and on modest relaxation. Near equality it decides nothing.

The PBE energies, in eV above the ground state, show how quickly the two rules separate:

| Iteration | Maximum overlap | Aufbau |
|---:|---:|---:|
| 0 | 3.781 | 3.781 |
| 1 | 3.679 | 0.284 |
| 2 | 3.648 | 0.063 |
| 5 | 3.622 | 0.005 |

Aufbau loses the excitation at the first diagonalization. The remaining 0.284 eV arises because the refilled orbitals were still computed in the field of the promoted density. A smoothly falling energy is thus no sign that the intended state is being approached.

Both tests in step 4 are needed. At an excited solution the commutator is zero even when aufbau is about to choose another density. Extrapolation can hide the same problem. The DIIS method combines stored Fock matrices with coefficients that sum to one and minimize the combined commutator error. Suppose aufbau is started from an already converged excited density. The first stored error is then almost zero, and DIIS can keep returning to that first matrix. Aufbau refills it in the same way each time, and the run may stall between two states. Starting from the unrelaxed promotion, as here, avoids storing such an entry.

Maximum overlap does not guarantee convergence. If a reference orbital spreads over two new orbitals with nearly equal weights, a small change can switch the choice. The largest rejected weight and the smallest accepted one should then be compared. Nor is the result a bound on an excited energy: the rule selects a stationary solution and does not enforce orthogonality to lower states.

## Correcting the spin

The promoted determinant has a spin-up electron in $p$ and a spin-down electron left in $n$. Exchanging these two spins gives a partner of the same energy. With frozen orbitals, the two determinants span one singlet and one triplet component. The trace of the Hamiltonian in this two-dimensional space does not depend on the basis chosen, so

$$E_S+E_T=2E_{\mathrm{mixed}} .$$

The triplet energy follows from its component with both spins up. Remove the spin-down electron from $n$ and add a spin-up electron to $p$. The removed electron had no exchange with the added one, so just $J$ is subtracted:

$$E_T-E_0=d_0-J.$$

The mixed determinant lies at $d_0-J+K$, and the trace relation gives

$$E_S-E_0=2(d_0-J+K)-(d_0-J)=d_0-J+2K .$$

In Hartree–Fock these are 3.129 eV for the triplet and 5.945 eV for the singlet. A configuration-interaction calculation with two electrons in these two frozen orbitals contains both energies.

For PBE the triplet is relaxed separately and lies at 3.058 eV. The corrected singlet is

$$2(3.622)-3.058=4.186\ \mathrm{eV}.$$

The correction of 0.564 eV is larger than the orbital relaxation. The mixed determinant has $\langle S^2\rangle=1.004\,\hbar^2$, close to the mean of the singlet value 0 and the triplet value $2\hbar^2$. The correction is now approximate, because the two determinants have different relaxed orbitals and the functional is approximate.

## From the molecule to the oxide

The geometry is chosen, not optimized: Si–O bonds of 0.165 nm and an O–Si–O angle of 100°, plausible for this centre. The corresponding defect in silica has a singlet absorption band at roughly 5 eV, so the PBE value of 4.2 eV is clearly low. Diffuse basis functions shift the mixed excitation by $-0.09$ eV. Replacing the OH groups by OSiH₃, with a 6-31G basis on those outer SiH₃ groups, shifts it by $-0.07$ eV. Both shifts lower the mixed excitation; their effect on the corrected singlet was not computed. PBE0 raises the mixed excitation by 0.125 eV, but its corrected singlet was not computed. How the rest divides among the functional, the spin correction, the geometry and the missing solid is not settled here. The real oxide breaks the assumption of an isolated, fixed molecule; the larger cluster covers neither long-range dielectric response nor network strain.

Angular disorder can be sized. Opening the O–Si–O angle by 5° shifts the excitation by $-0.101$ eV, and closing it by 5° shifts it by $+0.093$ eV. The slope is

$$g=\frac{-0.101-0.093}{10^\circ}=-0.0194\ \mathrm{eV/deg}.$$

For a classical bend with ground-state curvature $\kappa$, equipartition gives $\kappa\langle\theta^2\rangle/2=k_BT/2$, so the spread is $\sqrt{k_BT/\kappa}$. At 300 K it is 3.42°, which broadens the excitation by $0.0194\times3.42=0.066$ eV.

The same slope drives relaxation after excitation. If the ground energy is $\kappa\theta^2/2$ and the excited energy adds $g\theta$, the minimum lies at $\theta=-g/\kappa$, lower by $g^2/(2\kappa)=0.085$ eV. This assumes equal curvatures and a ground-state minimum at the chosen angle. Both hold only roughly here: the minimum along this bend lies about two degrees below 100°, and the energy released from 100° itself is between 0.06 and 0.07 eV. Other vibrations and zero-point motion are left out; zero-point motion would widen the angular spread somewhat.

An electric field $\mathcal E$ along the twofold axis adds $\mathcal Ez$ to the energy of each electron. To first order the excitation shifts by $\mathcal E$ times the change in $\sum z$ over the electrons. For a local field of 10 MV/cm, roughly the breakdown range of good SiO₂ films, the shift has magnitude 0.011 eV. Reversing the field in self-consistent calculations confirms the linear formula. The local field at a defect can differ from the applied one.

In the PBE model, then, the 10 MV/cm field, the thermal spread of this one bend at 300 K and a 5° change of angle each move the excitation by about 0.1 eV or less, while energy ordering removes it altogether. The program's printed values are in the numerical output below.

## Numbers as computed

```
Main level: unrestricted PBE/def2-SVP, Si(OH)2
Si-O length: 0.165 nm
O-H length: 0.096 nm
O-Si-O angle: 100.0 deg
Si-O-H angle: 115.0 deg
PBE d in ground state: 3.791 eV
PBE maximum-overlap excitation: 3.622 eV
PBE d in excited state: 3.435 eV
PBE linear estimate of excited d: 3.453 eV
PBE aufbau endpoint above ground: 0.000 eV
PBE0 d in ground state: 5.811 eV
PBE0 maximum-overlap excitation: 3.747 eV
PBE0 d in excited state: 1.691 eV
PBE0 linear estimate of excited d: 1.683 eV
PBE0 aufbau endpoint above ground: 0.000 eV
HF d in ground state: 11.768 eV
HF maximum-overlap excitation: 3.979 eV
HF d in excited state: -3.626 eV
HF linear estimate of excited d: -3.811 eV
HF aufbau endpoint above ground: 3.979 eV
PBE step 0: overlap 3.7814 eV, aufbau 3.7814 eV
PBE step 1: overlap 3.6787 eV, aufbau 0.2836 eV
PBE step 2: overlap 3.6478 eV, aufbau 0.0626 eV
PBE step 3: overlap 3.6248 eV, aufbau 0.0302 eV
PBE step 4: overlap 3.6220 eV, aufbau 0.0159 eV
PBE step 5: overlap 3.6220 eV, aufbau 0.0045 eV
Moving-reference excitation: 3.622 eV
Parity-count excitation: 3.622 eV
Integral of fractional splittings: 3.622 eV
HF Coulomb integral J: 8.639 eV
HF exchange integral K: 1.408 eV
HF frozen-orbital excitation: 4.537 eV
HF frozen-orbital d after promotion: -2.694 eV
PBE mixed-determinant spin square: 1.004 hbar^2
PBE triplet excitation: 3.058 eV
PBE spin-corrected singlet excitation: 4.186 eV
Twist of one OH group: 40.0 deg
Twisted-molecule excitation: 3.455 eV
Twisted ground-excited determinant overlap: 0.00212
Shift from diffuse basis: -0.086 eV
Shift from finer quadrature: -0.0001 eV
Shift in Si(OSiH3)2, outer 6-31G: -0.071 eV
Excitation shift for +5 deg bend: -0.101 eV
Excitation shift for -5 deg bend: 0.093 eV
Classical bend spread at 300 K: 3.42 deg
Bend broadening at 300 K: 0.066 eV
Linear-model bend relaxation: 0.085 eV
Local field along z: 10.0 MV/cm
Linear Stark shift magnitude: 0.0111 eV
```
